# Bare Band Gap from the High-Temperature Asymptote of an Einstein Oscillator

The band gap of a semiconductor changes with temperature even when its volume is held fixed, because the nuclei vibrate and the electron energies depend on where the nuclei are. On cooling, the gap levels off at a value that still contains the effect of zero-point motion. A calculation with the nuclei at rest gives the bare gap, which in general differs from this low-temperature value. At high temperature, however, if the lattice is harmonic and the gap depends on the displacements only up to second order, the gap approaches a straight line in $T$, and that line can be continued back to $T=0$. The question is which gap it meets there.

Take one vibrational coordinate $u$, measured from its equilibrium position, with mass $M$ and angular frequency $\omega$. The algebra is in atomic units, so $\hbar=1$ and $\omega$ is also the energy of one quantum; $k$ is the Boltzmann constant. Let the gap follow the coordinate as

$$E(u)=E_0+g_1u+\tfrac12 g_2u^2 .$$

Here $E_0$ is the bare gap. The gap at temperature $T$ is defined as the thermal average of $E(u)$ over the oscillator as it is before an electron is promoted. This neglects the back-action of the electron on the lattice, which suits an extended state: if $N$ equivalent modes share the quadratic coupling, each with curvature $g_2/N$, their contributions add up to that of one mode with curvature $g_2$, while the spring constant of each mode changes by $g_2/N$ alone. The coordinate $u$ stands for such a set. The volume, $\omega$ and the coefficients $g_1,g_2$ are for now independent of temperature.

With $u=(a+a^\dagger)/\sqrt{2M\omega}$, the operator $u$ changes the number of quanta $n$ by one, so $\langle n|u|n\rangle=0$ and the linear term drops out. In $u^2$ the terms $aa^\dagger$ and $a^\dagger a$ conserve $n$ and contribute $n+1$ and $n$:

$$\langle n|u^2|n\rangle=\frac{2n+1}{2M\omega}.$$

The thermal mean of $n$ follows from the Boltzmann weights $e^{-ny}$, where $y=\omega/kT$. Their sum is $Z=1/(1-e^{-y})$, hence

$$\bar n=-\frac{d\ln Z}{dy}=\frac{e^{-y}}{1-e^{-y}}=\frac1{e^{y}-1},\qquad
2\bar n+1=\frac{e^{y}+1}{e^{y}-1}=\coth\frac y2 .$$

Writing $x=y/2=\omega/2kT$ and multiplying the mean square displacement by $g_2/2$ gives

$$E(T)=E_0+A\coth x,\qquad A=\frac{g_2}{4M\omega}.$$

As $T\to0$, $x\to\infty$ and $\coth x\to1$, so $E(0)=E_0+A$. The constant $A$ is the zero-point renormalisation. It has the sign of $g_2$: positive if the gap, averaged over the displacements $u$ and $-u$, widens, and negative if it narrows; the intercept found below does not depend on this sign.

For high temperature, expand in small $x$:

$$\coth x=\frac{\cosh x}{\sinh x}=\frac{1+x^2/2+\dots}{x\,(1+x^2/6+\dots)}
=\frac1x\left(1+\frac{x^2}{2}-\frac{x^2}{6}+\dots\right)=\frac1x+\frac x3+O(x^3).$$

There is no term of order $x^0$, and there cannot be one, since $\coth x$ is odd. Inserting $x=\omega/2kT$,

$$E(T)=E_0+\frac{2Ak}{\omega}\,T+\frac{A\omega}{6kT}+O(T^{-3}).$$

The asymptote is the line whose distance from $E(T)$ vanishes as $T\to\infty$. Its slope is $b=2Ak/\omega$, and its value at $T=0$ is $E_0$, the bare gap. The difference between the true low-temperature gap and this intercept is therefore $A$. The slope carries the same information if the frequency is known: $A=b\Theta/2$, with the Einstein temperature $\Theta=\omega/k$.

It may seem odd that zero-point motion, which is present at every temperature, leaves no constant in the asymptote. The occupation number shows why. At high temperature $\bar n\to kT/\omega-\tfrac12$, and this $-\tfrac12$ cancels the zero-point $\tfrac12$ in $\bar n+\tfrac12$. What remains is classical equipartition, $\tfrac12M\omega^2\langle u^2\rangle=\tfrac12kT$, which gives

$$E_{\rm cl}(T)=E_0+\frac{g_2kT}{2M\omega^2}.$$

Substituting $A$ into the slope $2Ak/\omega$ reproduces this line. A classical oscillator is at rest at $T=0$, so its line must end at the bare gap. The quantum correction to it starts at order $1/T$.

The argument survives a spectrum of frequencies. If several independent modes contribute, $E(T)=E_0+\sum_iA_i\coth(\omega_i/2kT)$, each term is odd in $1/T$, and the intercept is again $E_0$. The slope becomes $2k\sum_iA_i/\omega_i$, so the slope no longer yields the total shift $\sum_iA_i$ without knowledge of how it is distributed over frequency. The intercept, together with $E(0)$, does.

A measurement ends at a finite temperature, where one has a tangent and not the asymptote. The tangent at $T$ meets the energy axis at $I(T)=E-T\,dE/dT$. Because $x\propto1/T$, we have $T\,d/dT=-x\,d/dx$, and with $d\coth x/dx=-1/\sinh^2x$,

$$T\frac{dE}{dT}=\frac{Ax}{\sinh^2x},\qquad
I(T)=E_0+A\left[\coth x-\frac{x}{\sinh^2x}\right].$$

Differentiating the series for $\coth x$ gives $1/\sinh^2x=1/x^2-1/3+O(x^2)$. The bracket is then $(1/x+x/3)-(1/x-x/3)=2x/3$ to leading order, so that

$$I(T)-E_0\simeq\frac{2Ax}{3}=\frac{A\omega}{3kT}=\frac{g_2}{12MkT}.$$

At given $g_2$ and $M$ this leading error does not depend on the frequency. It is twice the distance between the curve and its asymptote: the $1/T$ term raises or lowers the curve by $A\omega/6kT$ and also tilts it, and the tilt carried back to $T=0$ contributes the same amount again. In the opposite limit $x/\sinh^2x\to0$, and the tangent meets the axis at $E_0+A$, as it must on the flat part of the curve. Between the limits the derivative of the bracket with respect to $x$ is $2(x\coth x-1)/\sinh^2x$, which is positive, so heating moves the intercept steadily from the renormalised gap to the bare one. At $T=\Theta$, where $x=\tfrac12$, the bracket is still 0.32. A stiff semiconductor such as silicon, with phonon temperatures of several hundred kelvin, is in this intermediate range at room temperature.

Lead telluride has a softer lattice, which puts room temperature well above its characteristic phonon temperature, and its gap widens on heating. Part of this is due to expansion, treated below; the rest is modelled here with $A>0$. Take a bare gap of 0.165 eV, a quantum of 0.010 eV, a mass of 79 u and an effective curvature $g_2=12$ eV/Å$^2$. The quantum is a rough typical value and the mass is about the reduced mass of a Pb–Te pair; the bare gap and the curvature are model values chosen to give a gap of the right size. The Einstein temperature is 116 K and the zero-point root-mean-square displacement, $1/\sqrt{2M\omega}$ in atomic units, is 0.0514 Å. Hence

$$A=\tfrac12g_2\langle u^2\rangle_{T=0}=\tfrac12\times12\times(0.0514)^2\ \text{eV}\approx0.0159\ \text{eV}\ (15.9\ \text{meV}),$$

and the gap at $T=0$ is $0.165+0.0159=0.181$ eV. The slope of the asymptote is $2A/\Theta=2\times0.01587/116.0=2.74\times10^{-4}$ eV/K.

At 300 K the gap is 0.2481 eV and the asymptote stands at 0.2471 eV. The tangent drawn there meets the axis at 0.1670 eV, which is 0.0020 eV above the bare gap, or 13 % of $A$; the leading formula gives the same 0.0020 eV. The tangent at 100 K misses by 0.0059 eV, or 37 % of $A$. A straight line fitted to 21 equally spaced points of the model curve from 200 to 400 K has its intercept at 0.1672 eV. Subtracting this from the gap at $T=0$ gives 0.0137 eV for the zero-point shift, 14 % too small. The slope of the same fit, $2.70\times10^{-4}$ eV/K, gives $b\Theta/2=0.0157$ eV, about 1 % too small. In this model the slope is the better guide, but it needs the Einstein temperature as an input. The numerical output lists the values at the other temperatures.

At constant pressure the crystal also expands. Let $v$ be the relative volume change from the static lattice, $K$ the elastic stiffness associated with the oscillator, and $\omega(1-\gamma v)$ the frequency at strain $v$, with $\gamma$ the Grüneisen parameter. The free energy is

$$F(v)=\tfrac12Kv^2+kT\ln\left[2\sinh\frac{\omega(1-\gamma v)}{2kT}\right].$$

Setting $dF/dv=0$ gives $Kv=\tfrac12\gamma\omega\coth[\omega(1-\gamma v)/2kT]$. To first order in the small strain, $v$ may be dropped on the right:

$$v=\frac{\gamma\omega}{2K}\coth x .$$

If the gap changes by $Dv$, where $D=dE/d\ln V$, expansion adds a term $A_{\rm exp}\coth x$ with $A_{\rm exp}=D\gamma\omega/2K$. To this order it alters the slope and the zero-point shift but leaves the intercept in place, which is now the bare gap at the volume of the static lattice. The high-temperature expansion coefficient is $\beta=\gamma k/K$, so $A_{\rm exp}=D\beta\Theta/2$. With the rough values $\beta=6\times10^{-5}$ K$^{-1}$ and $D=3$ eV, the added slope $D\beta$ is $1.8\times10^{-4}$ eV/K, 66 % of the fixed-volume slope, and $A_{\rm exp}=0.0104$ eV. The gap at $T=0$ rises from 0.181 to 0.191 eV.

The strain also changes the frequency, an effect of higher order in the gap that bends the line. Let $\omega$ fall as $\omega(1-sT)$ with $s=\gamma\beta$, keeping $g_2$ and $M$ fixed and leaving out the direct volume shift. The classical term, proportional to $T/\omega^2$, becomes $f(T)=bT/(1-sT)^2$, and

$$f-T\frac{df}{dT}=\frac{bT}{(1-sT)^2}-\frac{bT}{(1-sT)^2}-\frac{2bsT^2}{(1-sT)^3}=-\frac{2bsT^2}{(1-sT)^3}.$$

With $\gamma=2$, $s=1.2\times10^{-4}$ K$^{-1}$, and the tangent intercept at 300 K moves by $-0.0066$ eV. This exceeds the quantum error of $+0.0020$ eV and has the opposite sign. Heating reduces the quantum error and increases this one, so with these inputs there is no advantage in going to the highest temperature available. The direct volume shift left out here bends as well, because softening increases the strain: to second order $v\simeq\beta T(1+\gamma\beta T)$, which moves the intercept by a further $-D\gamma\beta^2T^2\approx-0.002$ eV.

A cubic term in the gap averages to zero in a harmonic well, but a quartic term $cu^4$ makes the extrapolation fail. The oscillator matrix element is $\langle n|u^4|n\rangle=3(2n^2+2n+1)/(4M^2\omega^2)$, and the Boltzmann weights give $\overline{n^2}=2\bar n^2+\bar n$. The sum $2\overline{n^2}+2\bar n+1$ is then $4\bar n^2+4\bar n+1=(2\bar n+1)^2$, so

$$c\,\langle u^4\rangle=\frac{3c}{4M^2\omega^2}\coth^2x
=\frac{3c}{4M^2\omega^2}\left(\frac1{x^2}+\frac23+\dots\right).$$

The first term grows as $T^2$, so no linear asymptote exists. Fitting a parabola does not restore the bare gap either, because $\coth^2x$ is even and leaves the constant $c/(2M^2\omega^2)$.

The remaining condition is that the electrons follow the nuclei adiabatically, which was built in when the gap was written as a function of $u$. To see what this costs, let a band edge be coupled by $g(a+a^\dagger)$ to a state an energy $\Delta>\omega$ above it. In second order the edge can emit a quantum, with squared matrix element $g^2(n+1)$ and energy cost $\Delta+\omega$, or absorb one, with $g^2n$ and cost $\Delta-\omega$:

$$\delta=-g^2\left[\frac{\bar n+1}{\Delta+\omega}+\frac{\bar n}{\Delta-\omega}\right].$$

Replacing $\bar n$ by $kT/\omega-\tfrac12$ gives the asymptote, whose constant part is

$$-\frac{g^2}{2}\left[\frac1{\Delta+\omega}-\frac1{\Delta-\omega}\right]=\frac{g^2\omega}{\Delta^2-\omega^2}.$$

The zero-point shift is $-g^2/(\Delta+\omega)$, so the constant left in the intercept is a fraction $\omega/(\Delta-\omega)$ of its magnitude. It is negligible for $\Delta\gg\omega$, where $\delta$ reduces to $-g^2(2\bar n+1)/\Delta$, the form assumed at the start. Here the partner state is empty. A hole coupled to deeper valence states obeys the same formula, with its energy counted downwards. Coupling across the gap works differently, because the valence states are filled. While the conduction state is empty, the valence electron is lowered by $\delta$. An electron placed in the conduction state blocks this process, which costs $-\delta$, and a hole in the valence state removes it, which also costs $-\delta$. In a crystal each edge has many partners, so the two costs are separate and add in the gap. For equal couplings the constant left in the intercept is $-2g^2\omega/(\Delta^2-\omega^2)$, in magnitude the same fraction of the zero-point shift as before, and again negligible for $\Delta\gg\omega$.

Coupling within a band does not meet the condition, because there $\Delta$ starts from zero. Consider a polar mode of energy $\omega_p$ and a parabolic band of mass $m$, with squared coupling $2\pi\omega_p(1/\varepsilon_\infty-1/\varepsilon_s)/(\Omega q^2)$ at wavevector $q$ in a crystal of volume $\Omega$; $\varepsilon_\infty$ and $\varepsilon_s$ are the fast and static permittivities. The factor $1/q^2$ cancels the $q^2$ of the volume element. With $\Delta=q^2/2m$ and $z=q/\sqrt{2m\omega_p}$, the second-order shift of a conduction edge is

$$\delta=-\frac{2\alpha\omega_p}{\pi}\int_0^\infty dz\left[\frac{\bar n+1}{z^2+1}+\frac{\bar n}{z^2-1}\right],\qquad
\alpha=\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right)\sqrt{\frac{m}{2\omega_p}},$$

where the second term is a principal value. The first integral is $\pi/2$. The second has the antiderivative $\tfrac12\ln|(z-1)/(z+1)|$, which vanishes at both $0$ and $\infty$, while the contributions from either side of $z=1$ cancel; the integral is zero. Thus $\delta=-\alpha\omega_p(\bar n+1)$. At $T=0$ this is $-\alpha\omega_p$, and its asymptote has the intercept $-\alpha\omega_p/2$. Extrapolation removes half of this zero-point shift and keeps the other half. The valence edge, with the same mass, moves up by as much, so the intercept of the gap changes by $-\alpha\omega_p$. With rough values $\varepsilon_\infty=33$, $\varepsilon_s=400$, $m=0.05$ electron masses and $\omega_p=0.014$ eV, $\alpha$ is 0.194 and the change is $-0.0027$ eV, or 17 % of $A$ in magnitude.

In real PbTe the gap is roughly 0.2 eV at low temperature and 0.3 eV at room temperature. The model with expansion comes close to both values because its inputs were chosen to do so, which is no test of it. Real PbTe clearly breaks the assumption of a harmonic lattice with fixed frequencies. The estimate of 0.0066 eV, about 40 % of $A$, indicates the order of magnitude of the resulting error but not a reliable sign, since the soft transverse optical branch of PbTe hardens on heating. The band masses are also strongly anisotropic, which makes the polar estimate rough. Finally, a second valence band takes over as the upper one when the material is hot. If its gap is held at a rough 0.36 eV, the model with expansion, but without the softening, reaches that value a little above 400 K. Above this temperature the smallest gap no longer belongs to the edges whose line is being extrapolated, and measurements of the smallest gap from there must be left out of the fit.

## Calculated quantities

```
Rough inputs, regime of PbTe:
bare gap E0 = 0.165 eV
oscillator quantum = 0.010 eV
oscillator mass = 79 u (atomic mass units)
gap curvature g2 = 12.0 eV/angstrom^2
Results of the one-oscillator model:
Einstein temperature = 116.0 K
zero-point rms displacement = 0.0514 angstrom
zero-point shift A = 0.01587 eV = 15.87 meV
gap at T = 0, E0 + A = 0.18087 eV
asymptote slope = 2.7358e-04 eV/K
T = 100 K: gap 0.19536, asymptote 0.19236, tangent intercept 0.17088 eV
T = 200 K: gap 0.22124, asymptote 0.21972, tangent intercept 0.16804 eV
T = 300 K: gap 0.24810, asymptote 0.24708, tangent intercept 0.16704 eV
T = 400 K: gap 0.27520, asymptote 0.27443, tangent intercept 0.16653 eV
tangent error at 300 K: full 0.00204 eV, leading term 0.00205 eV
line fit 200-400 K: intercept 0.16716 eV, slope 2.6993e-04 eV/K
A estimated from that fit, E(0) - intercept = 0.01371 eV
Neglected effects, from rough inputs:
volume expansion = 6.0e-05 1/K; dE/dlnV = 3.0 eV
expansion slope = 1.80e-04 eV/K, 66 % of the model slope
zero-point shift from expansion = 0.0104 eV
gap at T = 0 with expansion = 0.1913 eV
Grueneisen parameter = 2.0
softening moves the 300 K tangent intercept by -0.0066 eV
permittivities = 33 (fast), 400 (static)
band mass = 0.05 electron masses; polar quantum = 0.014 eV
polar coupling alpha = 0.194
polar constant left in gap intercept, two edges = -0.0027 eV
gap to second valence band, held fixed = 0.36 eV
second valence band takes over near 427 K
```
